\section{Response of the renormalised Numerov recursion in a model of H$_2$ + CO}

\subsection{Model and question}

Let H$_2$ be a structureless sphere and CO a rigid rotor with levels $Bj(j+1)$. The total angular momentum is taken to be zero, so that the orbital quantum number equals $j$. Let $r$ be the distance between the centres of mass and $\theta$ the angle between the rotor axis and the line joining them. The interaction is assumed to be
\begin{equation}
V=\varepsilon\left[(1+g\cos\theta)\,y^2-2sy\right],\qquad y=e^{-a(r-r_e)} .
\end{equation}
In the basis $\sqrt{j+1/2}\,P_j(\cos\theta)$ with $j=0,1,2$, the vector $\psi(r)$ of reduced radial functions obeys
\begin{equation}
\psi''=W\psi,\qquad
W=\frac{\Lambda}{r^2}+\frac{2\mu}{\hbar^2}\left[B\Lambda-E+\varepsilon(y^2-2sy)+g\varepsilon y^2C\right].
\label{eq:W}
\end{equation}
Here $\mu$ is the reduced mass, $\Lambda=\mathrm{diag}(0,2,6)$, and $C$ is the matrix of $\cos\theta$, with nonzero elements $C_{j,j+1}=C_{j+1,j}=(j+1)/\sqrt{(2j+1)(2j+3)}$. Thus $W$ is real and symmetric. Multiples of the unit matrix are written as scalars, and an inequality between symmetric matrices refers to the eigenvalues of their difference.

The assumed reference parameters are $\varepsilon=5$~meV, $r_e=4$~\AA, $a=1.5$~\AA$^{-1}$, $g=0.2$, $s=1$ and $B=0.25$~meV. The masses are taken as 2~amu for H$_2$, 4~amu for D$_2$ and 28~amu for CO. The energy $E=0.1$~meV, measured from the $j=0$ threshold, is below $2B$, so $j=0$ is open and $j=1,2$ are closed.

The grid is $r_n=r_0+nh$, with assumed values $r_0=2.75$~\AA, $h=0.25$~\AA{} and $N=24$ interior points. A hard wall imposes $\psi_0=0$. For $n>N$ the interaction is set to zero, and the closed components are required to vanish at $r_{N+1}$. All numbers below belong to this discrete model.

The question is how the elastic phase shift $\delta$ and the node count $\mathcal N$ respond when, one at a time,
(a) the attraction $s$ is raised by the fraction 0.01;
(b) $B$ is raised by the fraction 0.02, or by the fraction 0.4;
(c) the anisotropy $g$ is raised by the fraction 0.05;
(d) the wall is moved inward by two steps;
(e) H$_2$ is replaced by D$_2$ on the same potential.

\subsection{The ratio recursion}

For a smooth function, Taylor expansion gives
\begin{equation}
\psi_{n+1}-2\psi_n+\psi_{n-1}=\frac{h^2}{12}\left(\psi''_{n+1}+10\psi''_n+\psi''_{n-1}\right)-\frac{h^6}{240}\psi^{(6)}_n+O(h^8).
\end{equation}
Dropping the terms of order $h^6$ and higher and writing $T_n=h^2W_n/12$ defines the Numerov equation,
\begin{equation}
(1-T_{n+1})\psi_{n+1}-(2+10T_n)\psi_n+(1-T_{n-1})\psi_{n-1}=0 .
\label{eq:numerov}
\end{equation}
Collect three independent solutions that vanish at the wall as the columns of $\Psi_n$, and set $F_n=(1-T_n)\Psi_n$. Since $2+10T_n=12-10(1-T_n)$, Eq.~(\ref{eq:numerov}) becomes
\begin{equation}
F_{n+1}=U_nF_n-F_{n-1},\qquad U_n=12(1-T_n)^{-1}-10 .
\end{equation}
Multiplying on the right by $F_n^{-1}$ gives, for $R_n=F_{n+1}F_n^{-1}$,
\begin{equation}
R_n=U_n-R_{n-1}^{-1},\qquad R_0^{-1}=0 ,
\label{eq:R}
\end{equation}
on the premise that every $1-T_n$ and $R_n$ is invertible. Each $U_n$ is symmetric, so by induction each $R_n$ is symmetric.

If $0\le T_m<1$ for all $1\le m\le n$, so that all channels are locally closed up to $r_n$, then $U_m\ge2$. Induction on $0\le R_{m-1}^{-1}\le1$ then gives
\begin{equation}
1\le U_n-1\le R_n\le U_n .
\end{equation}
For a single closed channel with constant $U=2\cosh\kappa$ and $\kappa>0$, the solution $F_n\propto\sinh n\kappa$ grows without limit, whereas $R_n=\sinh[(n+1)\kappa]/\sinh n\kappa$ tends to $e^\kappa$. For constant $U=2\cos\kappa$ the hyperbolic sines become sines, and the bound is lost near the zeros of the denominator.

\subsection{The node count}

Let $\nu(M)$ be the number of negative eigenvalues of a symmetric matrix $M$, and define
\begin{equation}
\mathcal N=\sum_{n=1}^{N}\nu(R_n).
\end{equation}
For one channel with $T_n<1$, a negative $R_n$ means that $\psi$ changes sign between $r_n$ and $r_{n+1}$.

To interpret $\mathcal N$ for several channels, let all components vanish at $r_0$ and $r_{N+1}$. Stack the $\psi_n$ into one vector, let $T$ be block diagonal with blocks $T_n$, and let $D$ be the second-difference matrix in the grid index, whose eigenvalues lie between $-4$ and $0$. Equation~(\ref{eq:numerov}) reads $D\psi=(12+D)T\psi$, or $A\psi=0$ with
\begin{equation}
A=T-(12+D)^{-1}D=\tau(H-E),\qquad \tau=\frac{\mu h^2}{6\hbar^2}.
\label{eq:A}
\end{equation}
The matrix $H$ so defined is symmetric and independent of $E$. Its eigenvalues are called the levels, and $\nu(A)$ of them lie below $E$.

With $X=1-T$ and $Y=1+D/12>0$, one has $A=Y^{-1}-X$. The block tridiagonal matrix with diagonal blocks $U_n$ and off-diagonal blocks $-1$ is $K=12(X^{-1}-Y)$. Block Gaussian elimination of $K$ has the pivots $R_n$ of Eq.~(\ref{eq:R}), so Sylvester's law of inertia gives $\nu(K)=\mathcal N$. The symmetric matrix
\begin{equation}
\begin{pmatrix}X^{-1}&1\\1&Y^{-1}\end{pmatrix}
\end{equation}
has the Schur complements $A$ and $K/12$. Counting its negative eigenvalues through each of them gives $\nu(X)+\nu(A)=\nu(Y)+\nu(K)$, and hence
\begin{equation}
\mathcal N=\nu(A)+\nu(1-T).
\label{eq:count}
\end{equation}
The recursion therefore counts the levels below $E$ when all $T_n<1$. Each eigenvalue of a $T_n$ above 1 adds one false node.

\subsection{The phase shift and its response}

Let $\psi_n$ now be the scattering solution, $f_n=(1-T_n)\psi_n$, and $u_n=e^{\mathsf T}f_n$, where $e$ is the unit vector of the open channel. With $k^2=2\mu E/\hbar^2$ and $k^2h^2<6$, free propagation outside gives, for $n\ge N$,
\begin{equation}
u_n=\sin(qr_n+\delta),\qquad 2\cos qh=\frac{12}{1+k^2h^2/12}-10,\qquad 0<qh<\pi .
\end{equation}
This fixes the normalisation and defines $\delta$ modulo $\pi$. The outer boundary condition is $f_{N+1}=u_{N+1}e$, so that $f_N=u_{N+1}R_N^{-1}e$ and
\begin{equation}
\rho\equiv\frac{u_{N+1}}{u_N}=\frac{1}{e^{\mathsf T}R_N^{-1}e}=\cos qh+\sin qh\,\cot(qr_N+\delta).
\label{eq:match}
\end{equation}
The interior solution follows from $f_n=R_n^{-1}f_{n+1}$.

Vary the $U_n$ at fixed $E$, $\mu$ and $h$. Equation~(\ref{eq:R}) gives
\begin{equation}
dR_n=dU_n+R_{n-1}^{-1}\,dR_{n-1}\,R_{n-1}^{-1}.
\end{equation}
Because $R_{n-1}$ is symmetric and $R_{n-1}^{-1}f_n=f_{n-1}$, the quadratic form of this relation telescopes:
\begin{equation}
f_N^{\mathsf T}\,dR_N\,f_N=\sum_{n=1}^{N}f_n^{\mathsf T}\,dU_n\,f_n .
\end{equation}
Differentiating the two expressions for $\rho$ in Eq.~(\ref{eq:match}) gives $u_N^2\,d\rho=f_N^{\mathsf T}dR_Nf_N=-\sin qh\;d\delta$. Since $dU_n=h^2(1-T_n)^{-1}dW_n(1-T_n)^{-1}$, the result is
\begin{equation}
d\delta=-\frac{1}{\sin qh}\sum_{n=1}^{N}f_n^{\mathsf T}dU_nf_n
=-\frac{h^2}{\sin qh}\sum_{n=1}^{N}\psi_n^{\mathsf T}dW_n\psi_n .
\label{eq:resp}
\end{equation}
A change with $dW_n\ge0$ at every point cannot raise $\delta$, and one with $dW_n\le0$ cannot lower it. Integration extends this rule to finite changes, with $\delta$ followed continuously.

\subsection{Predictions from the reference solution}

For the reference parameters, Eqs.~(\ref{eq:R}) and (\ref{eq:match}) give $\delta=-0.569$~rad, and the largest eigenvalue of $T$ is 0.335. Define the sensitivity to a parameter $p$ as $S_p=p\,\partial\delta/\partial p$, so that $\Delta\delta=S_p\,\Delta p/p$ to first order. The prefactor needed below is $\eta=12\tau/\sin qh=0.748$~meV$^{-1}$.

To estimate the levels, set $g=0$ and $s=1$, disregard the walls and the grid, and freeze the centrifugal term at $r_e$. The Morse spectrum then gives
\begin{equation}
E_{vj}=-\varepsilon\left(1-\frac{v+1/2}{\lambda}\right)^2+j(j+1)\left(B+\frac{\hbar^2}{2\mu r_e^2}\right),\qquad
\lambda=\frac{\sqrt{2\mu\varepsilon}}{\hbar a},
\label{eq:morse}
\end{equation}
for integers $v\ge0$ with $v+1/2<\lambda$. Here $\lambda=1.41$, which admits $v=0$ alone. The estimates for $j=0,1,2$ are $-2.08$, $-1.44$ and $-0.161$~meV. Equation~(\ref{eq:morse}) omits the box levels, which arise above the channel thresholds from confinement between $r_0$ and $r_{N+1}$. The counts predicted from it, here and below, assume that no box level lies below $E$. All three estimates lie below $E$, so the predicted reference count is 3.

\paragraph{(a) Stronger attraction.}
The derivative $\partial W/\partial s=-4\mu\varepsilon y/\hbar^2$ is negative definite, so $\delta$ must rise. Equation~(\ref{eq:resp}) gives the size,
\begin{equation}
S_s=2\eta\varepsilon s\sum_n y_n\,\psi_n^{\mathsf T}\psi_n=7.33\ \mathrm{rad}.
\end{equation}

\paragraph{(b) Larger rotational constant.}
Here $\partial W/\partial B=2\mu\Lambda/\hbar^2\ge0$, so $\delta$ must fall if any closed amplitude is present. Because $\Lambda e=0$, the closed components carry the whole effect:
\begin{equation}
S_B=-\eta B\sum_n\psi_n^{\mathsf T}\Lambda\psi_n=-0.0704\ \mathrm{rad}.
\end{equation}
Its magnitude is less than a tenth of $S_s$.

The same inequality shows that no level can fall, so $\nu(A)$ cannot increase. By Eq.~(\ref{eq:morse}), $E_{02}$ rises by $6\Delta B$ and passes $E$ at $\Delta B/B=0.174$. At $\Delta B/B=0.4$ it lies at $0.439$~meV, while $E_{01}$ is still below $E$. The count should drop by one.

\paragraph{(c) Stronger anisotropy.}
The matrix $C$ has eigenvalues of both signs, so the sign rule does not apply to
\begin{equation}
S_g=-\eta g\varepsilon\sum_n y_n^2\,\psi_n^{\mathsf T}C\psi_n .
\label{eq:Sg}
\end{equation}
Split the stacked solution into open and closed parts $\psi_o$ and $\psi_c$, and let $A_c(g)$ be the closed-channel block of $A$. The part of $T$ proportional to $g$ has no open--open block, a closed--open block $\Gamma$, and the closed--closed block $A_c(g)-A_c(0)$. The closed rows of the Numerov equation read $A_c(g)\psi_c+\Gamma\psi_o=0$. Eliminating $\Gamma\psi_o$ from Eq.~(\ref{eq:Sg}) yields
\begin{equation}
S_g=\frac{12}{\sin qh}\,\psi_c^{\mathsf T}\left[A_c(g)+A_c(0)\right]\psi_c .
\end{equation}
Reversing the sign of the odd-$j$ basis functions turns $A_c(g)$ into $A_c(-g)$, and the mean of these two matrices is $A_c(0)$. Hence $A_c(g)>0$ implies $A_c(0)>0$: if all levels of the closed channels lie above $E$, stronger anisotropy cannot lower $\delta$.

In this model the closed block has levels at $-1.58$ and $-0.208$~meV, both below $E$, so the sum must decide the sign. It gives $S_g=0.0793$~rad. The positive part of the quadratic form outweighs the negative part, and $\delta$ should rise.

\paragraph{(d) Wall moved inward.}
The wall now stands at $r_{-2}$, and the recursion gains the points $r_{-1}$ and $r_0$. The eigenvalues of $T_{-1}$ range from 1.33 to 1.98. All three exceed 1, so $R_{-1}=U_{-1}<-10$. Those of $T_0$ range from 0.536 to 0.843, so $R_0=U_0-R_{-1}^{-1}>2$. For the remaining points the move amounts to replacing $U_1$ by $U_1-R_0^{-1}$, a negative definite change. The phase shift must rise, to first order by
\begin{equation}
\Delta\delta=\frac{f_1^{\mathsf T}R_0^{-1}f_1}{\sin qh},
\end{equation}
where $f_1$ is the reference solution inside the repulsive core, with $f_1^{\mathsf T}f_1=3.05 \times 10^{-4}$. If no level crosses $E$, Eq.~(\ref{eq:count}) predicts that $\mathcal N$ rises by three, all of the new nodes being false.

\paragraph{(e) Heavier partner.}
Changing $\mu$ changes $q$, so this case is treated through the count. By Eqs.~(\ref{eq:W}) and (\ref{eq:A}), the mass enters $H$ in the term
\begin{equation}
\frac{\hbar^2}{2\mu}\left[-\frac{12}{h^2}(12+D)^{-1}D+\frac{\Lambda}{r^2}\right].
\end{equation}
The bracket is positive definite, so a larger mass lowers every level and $\nu(A)$ cannot decrease. For D$_2$ the reduced mass grows by the factor 1.875, and $\lambda=1.93$ admits $v=1$. The new estimates $E_{10}=-0.247$~meV and $E_{11}=0.327$~meV lie on opposite sides of $E$. The largest eigenvalue of $T$ becomes 0.627, still below 1, so the count should rise by one.

\subsection{Calculation with the changed parameters}

Running Eq.~(\ref{eq:R}) anew for each change and matching by Eq.~(\ref{eq:match}) gives the following changes of the phase shift, listed as $10^3\Delta\delta$ with $\delta$ in radians.

\begin{center}
\begin{tabular}{lccc}
\hline
Change & $\Delta p/p$ & First order & Full recursion\\
\hline
(a) attraction $s$ & 0.01 & $73.3$ & $75.1$\\
(b) rotational constant $B$ & 0.02 & $-1.41$ & $-1.40$\\
(c) anisotropy $g$ & 0.05 & $3.97$ & $4.12$\\
(d) wall moved inward & -- & $0.220$ & $0.223$\\
\hline
\end{tabular}
\end{center}

Each change has the predicted sign, and each first-order value agrees with the full one to within a tenth.

The node counts follow from the signs of the eigenvalues of the $R_n$. The last column is obtained independently, by diagonalising $A$.

\begin{center}
\begin{tabular}{lccc}
\hline
Case & Predicted $\mathcal N$ & $\sum_n\nu(R_n)$ & Levels below $E$\\
\hline
Reference & 3 & 3 & 3\\
(b) $\Delta B/B=0.4$ & 2 & 2 & 2\\
(d) wall moved inward & 6 & 6 & 3\\
(e) D$_2$ + CO & 4 & 4 & 4\\
\hline
\end{tabular}
\end{center}

In case (b) the third level moves up through $E$, from $-0.208$ to $0.322$~meV. In case (e) the fourth level moves down through $E$, from $0.317$ to $-0.286$~meV. Case (d) has the smallest of the four phase changes and the largest change of $\mathcal N$, although the number of levels below $E$ stays the same. Its surplus is the term $\nu(1-T)$ of Eq.~(\ref{eq:count}), which vanishes when $h^2W_n<12$ at every interior grid point.